# Depletion Screening of a Ferroelectric by a Doped Semiconductor Electrode: a numerical check

```python
# Result under test: an n-type electrode that screens a charge sigma by depletion has
#   width W = sigma/(e N)  and  band bending phi_s = sigma^2/(2 eps e N).
# N: donor density, eps: permittivity, e: elementary charge, phi: upward band shift / e.
# The reference is Poisson's equation with mobile Fermi-Dirac electrons, integrated
# from the neutral bulk to the interface. Also sized: electron tail, nonlinear
# permittivity, tunnelling, random donors, breakdown, gap and device temperature.
import numpy as np
from scipy.constants import e, k, h, hbar, m_e, epsilon_0, pi
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import expit

# Inputs of the exercise (SI)
donors = 1e26
eps_r = 300.0
sigma = 0.1
eps = eps_r * epsilon_0
# Rough typical values for doped strontium titanate
temperature = 300.0
mass_light, mass_heavy = 0.7, 6.0      # in electron masses
band_count = 3
beta = 7e9                             # E = D/eps + beta D^3, V m^5 / C^3
gap = 3.2                              # eV
breakdown_field = 1e8                  # V/m
curie_weiss_temperature = 35.0         # K
warm_temperature = 358.0               # K

# Depletion formulas
width = sigma / (e * donors)
surface_field = sigma / eps
bending = sigma**2 / (2 * eps * e * donors)

# Normalised Fermi integrals, with energy/kT = t^2
t = np.linspace(0.0, 8.0, 201)
dt = t[1] - t[0]


def fermi_half(eta):
    return 4 / np.sqrt(pi) * dt * np.sum(t**2 * expit(eta - t**2))


def fermi_three_halves(eta):
    return 8 / (3 * np.sqrt(pi)) * dt * np.sum(t**4 * expit(eta - t**2))


mass_band = (mass_light**2 * mass_heavy) ** (1 / 3)
mass_dos = band_count ** (2 / 3) * mass_band


def reduced_potential(temp):
    """Bulk chemical potential above the band edge, divided by kT."""
    n_c = 2 * (2 * pi * mass_dos * m_e * k * temp / h**2) ** 1.5
    return brentq(lambda x: fermi_half(x) - donors / n_c, -20, 45)


eta_bulk = reduced_potential(temperature)
v_thermal = k * temperature / e

# Zero-temperature Fermi energy, counted band by band
fermi_energy = (hbar**2 * (3 * pi**2 * donors / band_count) ** (2 / 3)
                / (2 * mass_band * m_e) / e)
cold_mu = reduced_potential(10.0) * k * 10.0 / e
assert abs(cold_mu / fermi_energy - 1) < 0.01


def integrate_poisson(charge, v_t, nonlinear):
    """Return bending (V), half-density depth (nm), surface density / N."""
    bulk_value = fermi_half(eta_bulk)

    def density(phi):
        return fermi_half(eta_bulk - phi / v_t) / bulk_value

    def slope(s, y):   # s in nm, measured from the bulk towards the interface
        phi, disp = y
        field = disp / eps + nonlinear * disp**3
        return [field * 1e-9, e * donors * (1 - density(phi)) * 1e-9]

    def at_interface(s, y):
        return y[1] - charge

    def at_half_density(s, y):
        return density(y[0]) - 0.5

    at_interface.terminal = True
    run = solve_ivp(slope, (0, 300), [1e-6 * v_t, 0.0], method="DOP853",
                    rtol=1e-9, atol=1e-14, events=[at_interface, at_half_density])
    assert run.status == 1
    end = run.t_events[0][0]
    phi_end = run.y_events[0][0][0]
    return phi_end, end - run.t_events[1][0], density(phi_end)


# Sharp-edge limit: thermal energy reduced a hundredfold, same degeneracy
cold_bending, cold_depth, _ = integrate_poisson(sigma, v_thermal / 100, 0.0)
assert abs(cold_bending - bending) < 5e-4       # remaining tail is about kT/100
assert abs(cold_depth - width * 1e9) < 0.1      # edge is blurred by about 0.2 nm
half_bending, half_depth, _ = integrate_poisson(sigma / 2, v_thermal / 100, 0.0)
assert abs(half_bending - bending / 4) < 5e-4
assert abs(half_depth - width * 1e9 / 2) < 0.1
assert abs(width * 1e9 - 6.2) < 0.05 and abs(bending - 0.12) < 0.005

# Electron tail and nonlinear permittivity at the temperature of use
nonlinear_shift = beta * sigma**4 / (4 * e * donors)


def pressure_relation(dielectric_part):
    """Solve the integrated relation between bending and electron pressure."""
    def mismatch(phi):
        drop = fermi_three_halves(eta_bulk) - fermi_three_halves(eta_bulk - phi / v_thermal)
        return phi - dielectric_part - v_thermal * drop / fermi_half(eta_bulk)
    return brentq(mismatch, dielectric_part, dielectric_part + 5 * v_thermal)


warm_bending, warm_depth, surface_density = integrate_poisson(sigma, v_thermal, 0.0)
full_bending, full_depth, full_density = integrate_poisson(sigma, v_thermal, beta)
assert abs(warm_bending - pressure_relation(bending)) < 1e-5
assert abs(full_bending - pressure_relation(bending + nonlinear_shift)) < 1e-5
nonlinear_field = surface_field + beta * sigma**3
pressure_ratio = fermi_three_halves(eta_bulk) / fermi_half(eta_bulk)

# WKB tunnelling through the depleted layer at the bulk band-edge energy


def tunnelling_energy(mass):
    return hbar / 2 * np.sqrt(donors / (mass * m_e * eps))   # E00 in eV


exponents = []
for mass in (mass_light, mass_heavy):
    def decay(x_nm):
        phi = e * donors * (width - x_nm * 1e-9) ** 2 / (2 * eps)
        return 2 * np.sqrt(2 * mass * m_e * e * phi) / hbar * 1e-9
    action = quad(decay, 0, width * 1e9)[0]
    assert abs(action / (bending / tunnelling_energy(mass)) - 1) < 1e-6
    exponents.append(action)
thermal_exponent = bending / v_thermal

# Random donors in a hemisphere of radius W around an interface point
coulomb = e / (4 * pi * eps)
fluctuation = coulomb * np.sqrt(2 * pi * donors * width)
rng = np.random.default_rng(7)
samples = 20000
counts = rng.poisson(donors * 2 * pi * width**3 / 3, samples)
radii = width * rng.random(counts.sum()) ** (1 / 3)
owner = np.repeat(np.arange(samples), counts)
potentials = np.bincount(owner, weights=coulomb / radii, minlength=samples)
# The 1/r tail makes the sampled spread converge slowly, hence 6 percent
assert abs(potentials.std() / fluctuation - 1) < 0.06

# Permittivity of a warm device from the Curie-Weiss law
warm_eps_r = (eps_r * (temperature - curie_weiss_temperature)
              / (warm_temperature - curie_weiss_temperature))
hot_device_bending = sigma**2 / (2 * warm_eps_r * epsilon_0 * e * donors)

# Validity claims for this example
assert bending < gap and nonlinear_field < breakdown_field
assert exponents[0] > thermal_exponent

print(f"donor density: {donors * 1e-6:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.0f}")
print(f"screened charge: {sigma * 100:.1f} uC/cm2")
print(f"screened charge in electrons: {sigma / e * 1e-18:.3f} per nm2")
print(f"depletion width W: {width * 1e9:.3f} nm")
print(f"surface field, linear dielectric: {surface_field * 1e-8:.3f} MV/cm")
print(f"band bending, depletion formula: {bending:.4f} eV")
print(f"sharp-edge numerical bending (kT/100): {cold_bending:.4f} eV")
print(f"sharp-edge numerical half-density depth: {cold_depth:.3f} nm")
print(f"half charge, sharp-edge bending: {half_bending:.4f} eV")
print(f"half charge, sharp-edge depth: {half_depth:.3f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {v_thermal:.4f} eV")
print(f"light mass (rough): {mass_light:.1f} m_e")
print(f"heavy mass (rough): {mass_heavy:.1f} m_e")
print(f"density-of-states mass, three bands: {mass_dos:.2f} m_e")
print(f"Fermi energy at zero temperature: {fermi_energy:.4f} eV")
print(f"chemical potential above band edge, 300 K: {eta_bulk * v_thermal:.4f} eV")
print(f"bulk electron pressure / (N kT): {pressure_ratio:.3f}")
print(f"bending with electron tail: {warm_bending:.4f} eV")
print(f"increase due to electron tail: {warm_bending - bending:.4f} eV")
print(f"half-density depth at 300 K: {warm_depth:.2f} nm")
print(f"surface electron density / N at 300 K: {surface_density:.5f}")
print(f"nonlinear coefficient beta (rough): {beta:.1e} V m^5/C^3")
print(f"increase due to nonlinearity: {nonlinear_shift:.4f} eV")
print(f"surface field with nonlinearity: {nonlinear_field * 1e-8:.3f} MV/cm")
print(f"bending with tail and nonlinearity: {full_bending:.4f} eV")
print(f"relative increase over depletion: {100 * (full_bending / bending - 1):.1f} %")
print(f"tunnelling energy E00, light mass: {tunnelling_energy(mass_light):.4f} eV")
print(f"WKB exponent, light mass: {exponents[0]:.2f}")
print(f"WKB exponent, heavy mass: {exponents[1]:.2f}")
print(f"thermal exponent bending/kT: {thermal_exponent:.2f}")
print(f"WKB factor, light mass: {np.exp(-exponents[0]):.2e}")
print(f"thermal factor: {np.exp(-thermal_exponent):.2e}")
print(f"mean donor spacing N^(-1/3): {donors ** (-1 / 3) * 1e9:.2f} nm")
print(f"rms donor potential energy, formula: {fluctuation * 1e3:.2f} meV")
print(f"rms donor potential energy, sampled: {potentials.std() * 1e3:.2f} meV")
print(f"breakdown field (rough): {breakdown_field * 1e-8:.1f} MV/cm")
print(f"nonlinear surface field / breakdown: {nonlinear_field / breakdown_field:.2f}")
print(f"band gap (rough): {gap:.1f} eV")
print(f"Curie-Weiss temperature (rough): {curie_weiss_temperature:.0f} K")
print(f"warm device temperature: {warm_temperature:.0f} K")
print(f"relative permittivity of warm device: {warm_eps_r:.0f}")
print(f"depletion bending of warm device: {hot_device_bending:.4f} eV")
print("every check passed")
```

Output:

```
donor density: 1.0e+20 cm^-3
relative permittivity: 300
screened charge: 10.0 uC/cm2
screened charge in electrons: 0.624 per nm2
depletion width W: 6.242 nm
surface field, linear dielectric: 0.376 MV/cm
band bending, depletion formula: 0.1175 eV
sharp-edge numerical bending (kT/100): 0.1178 eV
sharp-edge numerical half-density depth: 6.199 nm
half charge, sharp-edge bending: 0.0297 eV
half charge, sharp-edge depth: 3.078 nm
temperature: 300 K
thermal energy kT: 0.0259 eV
light mass (rough): 0.7 m_e
heavy mass (rough): 6.0 m_e
density-of-states mass, three bands: 2.98 m_e
Fermi energy at zero temperature: 0.0264 eV
chemical potential above band edge, 300 K: 0.0004 eV
bulk electron pressure / (N kT): 1.135
bending with electron tail: 0.1467 eV
increase due to electron tail: 0.0292 eV
half-density depth at 300 K: 5.82 nm
surface electron density / N at 300 K: 0.00449
nonlinear coefficient beta (rough): 7.0e+09 V m^5/C^3
increase due to nonlinearity: 0.0109 eV
surface field with nonlinearity: 0.446 MV/cm
bending with tail and nonlinearity: 0.1577 eV
relative increase over depletion: 34.2 %
tunnelling energy E00, light mass: 0.0128 eV
WKB exponent, light mass: 9.17
WKB exponent, heavy mass: 26.85
thermal exponent bending/kT: 4.54
WKB factor, light mass: 1.04e-04
thermal factor: 1.06e-02
mean donor spacing N^(-1/3): 2.15 nm
rms donor potential energy, formula: 9.51 meV
rms donor potential energy, sampled: 9.39 meV
breakdown field (rough): 1.0 MV/cm
nonlinear surface field / breakdown: 0.45
band gap (rough): 3.2 eV
Curie-Weiss temperature (rough): 35 K
warm device temperature: 358 K
relative permittivity of warm device: 246
depletion bending of warm device: 0.1432 eV
every check passed
```
